# Image Energy of a Charged Defect Below an Oxide Surface: a numerical check

```python
# Result under test: a unit charge at depth d inside a dielectric half-space
# (relative permittivity eps) facing vacuum has its energy raised, relative to
# the bulk, by W = KE*beta/(4*eps*d), beta = (eps-1)/(eps+1).
# KE = e^2/(4 pi eps0) in eV*angstrom. Lengths in angstrom, energies in eV.
# The oxide fills z < 0. For in-plane wavenumber k, g(k) solves
# -(eps g')' + eps*(k^2 + kappa^2)*g = delta(z + d), and
# W = KE * integral of k*(g - g_bulk) dk.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solveh_banded

KE = const.e / (4 * np.pi * const.epsilon_0) * 1e10
KB = const.k / const.e


def contrast(eps, eps_out=1.0):
    return (eps - eps_out) / (eps + eps_out)


def image_energy(eps, depth):
    return KE * contrast(eps) / (4 * eps * depth)


def green(k, depth, eps_profile, screen_profile=None):
    """Finite-volume potential at the charge for one wavenumber."""
    cells = 100
    h = depth / cells
    n = int(np.ceil((depth + 14 / k) / h))
    faces = (np.arange(-n, n + 2) - 0.5) * h
    e = eps_profile(faces)
    s2 = 0.0 * faces if screen_profile is None else screen_profile(faces)
    mass = e * (k**2 + s2)
    bands = np.zeros((2, 2 * n + 1))
    bands[0, 1:] = -e[1:-1] / h
    bands[1] = (e[:-1] + e[1:]) / h + h * (mass[:-1] + mass[1:]) / 2
    source = np.zeros(2 * n + 1)
    source[n - cells] = 1.0
    return solveh_banded(bands, source)[n - cells]


def uniform(eps):
    return lambda z: np.full_like(z, eps)


def sharp(eps):
    return lambda z: np.where(z < 0, eps, 1.0)


def numerical_energy(eps, depth, profile):
    x, w = np.polynomial.laguerre.laggauss(16)
    total = 0.0
    for xi, wi in zip(x, w):
        k = xi / (2 * depth)
        diff = green(k, depth, profile) - green(k, depth, uniform(eps))
        total += wi * np.exp(xi) * k * diff
    return KE * total / (2 * depth)


# Example: rough typical values for amorphous gallium oxide
eps, eps_fast, d = 10.0, 3.6, 5.0
beta = contrast(eps)
W = image_energy(eps, d)

# Test 1: Poisson equation solved without images
W_num = numerical_energy(eps, d, sharp(eps))
assert abs(W_num / W - 1) < 1e-3
W_fast = image_energy(eps_fast, d)
other = numerical_energy(eps_fast, 8.0, sharp(eps_fast))
assert abs(other / image_energy(eps_fast, 8.0) - 1) < 1e-3

# Test 2: total field energy minus bulk field energy, in real space.
# Spherical coordinates about the charge, length unit d, u = cos(angle).
x, w = np.polynomial.legendre.leggauss(120)
t, wt = (x + 1) / 2, w / 2
oxide = 0.0
for side in (-1, 1):
    for ti, wi in zip(t, wt):
        u = side * ti
        s_max = 1.0 if u < 0 else 1 / (1 + u)
        s = s_max * t
        r = s / (1 - s)
        R = np.sqrt(r**2 - 4 * r * u + 4)
        cross = 2 * beta * (r - 2 * u) / R**3
        own = beta**2 * r**2 / R**4
        f = (cross + own) / eps / (1 - s)**2
        oxide += wi * s_max * np.sum(wt * f)
vacuum = np.sum(wt * t) * ((2 / (eps + 1))**2 - 1 / eps)
W_field = KE / d * (oxide + vacuum) / 4
assert abs(W_field / W - 1) < 1e-5


# Test 3: bound surface charge from the jump of the normal field
def phi_oxide(rho, z):
    direct = 1 / np.sqrt(rho**2 + (z + d)**2)
    image = beta / np.sqrt(rho**2 + (z - d)**2)
    return KE / eps * (direct + image)


def phi_vacuum(rho, z):
    return 2 * KE / (eps + 1) / np.sqrt(rho**2 + (z + d)**2)


def normal_field(phi, rho, step=1e-3):
    return -(phi(rho, step) - phi(rho, -step)) / (2 * step)


theta = t * np.pi / 2
rho = d * np.tan(theta)
area = wt * np.pi / 2 * rho * d / np.cos(theta)**2
jump = normal_field(phi_vacuum, rho) - normal_field(phi_oxide, rho)
dist = np.sqrt(rho**2 + d**2)
bound_charge = np.sum(area * jump) / (2 * KE)
phi_react = np.sum(area * jump / dist) / 2
push = np.sum(area * jump * d / dist**3) / 2
assert np.all(jump > 0)
assert abs(bound_charge / (beta / eps) - 1) < 1e-5
assert abs(phi_react / (2 * W_num) - 1) < 1e-3
assert abs(push / (W / d) - 1) < 1e-5
work = quad(lambda y: KE * beta / (eps * (2 * y)**2), d, np.inf)[0]
assert abs(work / W_field - 1) < 1e-5

# Neglected effect: surface graded linearly over a finite width
width = 2.0
W_graded = numerical_energy(
    eps, d, lambda z: np.interp(z, [-width / 2, width / 2], [eps, 1.0]))
assert image_energy(eps, d + width / 2) < W_graded
assert W_graded < image_energy(eps, d - width / 2)

# Neglected effect: finite film on a silica substrate
L, eps_sub = 200.0, 3.9
beta_sub = contrast(eps, eps_sub)


def film_response(k):
    trip = np.exp(-2 * k * L)
    top = beta * np.exp(-2 * k * d) + beta_sub * np.exp(-2 * k * (L - d))
    top += 2 * beta * beta_sub * trip
    return top / (2 * eps * (1 - beta * beta_sub * trip))


def film_profile(z):
    return np.where(z < -L, eps_sub, np.where(z < 0, eps, 1.0))


k_test = 0.005
film_num = k_test * (green(k_test, d, film_profile)
                     - green(k_test, d, uniform(eps)))
assert abs(film_num / film_response(k_test) - 1) < 1e-3
W_film = KE * quad(film_response, 0, 20 / d, limit=300)[0]

# Neglected effect: mobile carriers, modelled as a uniform classical gas up to
# the surface with linear screening. The thermal wavelength (about 8 nm) is much
# larger than d, so real carriers are depleted near the surface. Screening then
# lowers W by only about 2 meV, and the uncovered background charge adds a shift
# that makes the sign of the total change depend on the sign of the ion.
T, n_cm3, mass_ratio = 300.0, 1e17, 0.3
debye = 1e10 * np.sqrt(eps * const.epsilon_0 * const.k * T
                       / (n_cm3 * 1e6 * const.e**2))
kappa = 1 / debye
Nc = 2e-6 * (2 * np.pi * mass_ratio * const.m_e * const.k * T
             / const.h**2)**1.5
assert n_cm3 / Nc < 0.1


def screened_response(k):
    s = np.sqrt(k**2 + kappa**2)
    ratio = (eps * s - k) / (eps * s + k)
    return k * ratio * np.exp(-2 * s * d) / (2 * eps * s)


k_test = 0.01
screened_num = k_test * (
    green(k_test, d, sharp(eps), lambda z: np.where(z < 0, kappa**2, 0.0))
    - green(k_test, d, uniform(eps), lambda z: np.full_like(z, kappa**2)))
assert abs(screened_num / screened_response(k_test) - 1) < 1e-3
W_screened = KE * quad(screened_response, 0, 20 / d, limit=300)[0]

# Local surface fields; 1 V/angstrom = 100 MV/cm
radii = np.linspace(0, 6 * d, 6001)
E_tangent = 100 * np.max(-np.gradient(phi_vacuum(radii, 0.0), radii))
E_normal = 100 * normal_field(phi_oxide, 0.0)
T_anneal = 573.0
d_thermal = KE * beta / (4 * eps * KB * T)
assert abs(image_energy(eps, 5.0) - 0.06) < 0.005

print(f"Static relative permittivity: {eps:.1f}")
print(f"Depth of charge: {d:.1f} angstrom")
print(f"e^2/(4 pi eps0): {KE:.4f} eV angstrom")
print(f"Dielectric contrast beta: {beta:.4f}")
print(f"Energy rise W, formula: {W:.4f} eV = {1000*W:.1f} meV")
print(f"Energy rise, Poisson solution: {W_num:.4f} eV")
print(f"Energy rise, field-energy integral: {W_field:.4f} eV")
print(f"Reaction potential at charge: {phi_react:.4f} V")
print(f"Total bound surface charge: {bound_charge:+.4f} e")
print(f"Inward force per charge: {100*push:.3f} MV/cm")
print(f"Thermal energy at {T:.0f} K: {KB*T:.4f} eV")
print(f"Depth where W = kT at {T:.0f} K: {d_thermal:.2f} angstrom")
print(f"Thermal energy at {T_anneal:.0f} K: {KB*T_anneal:.4f} eV")
print(f"exp(-W/kT) at {T_anneal:.0f} K: {np.exp(-W/(KB*T_anneal)):.3f}")
print("Neglected effects:")
print(f"High-frequency permittivity: {eps_fast:.1f}")
print(f"W with unrelaxed ions: {W_fast:.4f} eV")
print(f"W at depth {d-1:.0f} angstrom: {image_energy(eps, d-1):.4f} eV")
print(f"W at depth {d+1:.0f} angstrom: {image_energy(eps, d+1):.4f} eV")
print(f"Graded surface width: {width:.1f} angstrom")
print(f"W with graded surface: {W_graded:.4f} eV")
print(f"Film thickness: {L/10:.0f} nm")
print(f"Substrate permittivity: {eps_sub:.1f}")
print(f"Substrate contrast beta2: {beta_sub:.4f}")
print(f"W in film on substrate: {W_film:.4f} eV")
print(f"Change due to finite film: {1000*(W_film-W):+.2f} meV")
print(f"Carrier density: {n_cm3:.1e} cm^-3")
print(f"Effective mass ratio: {mass_ratio:.1f}")
print(f"Carrier density / band density of states: {n_cm3/Nc:.4f}")
print(f"Debye length: {debye/10:.2f} nm")
print(f"W with uniform carrier gas: {W_screened:.4f} eV")
print(f"Change due to uniform carrier gas: {1000*(W_screened-W):+.2f} meV")
print(f"Largest tangential surface field: {E_tangent:.2f} MV/cm")
print(f"Normal surface field in oxide above charge: {E_normal:.2f} MV/cm")
print("verified")
```

Printed output:

```
Static relative permittivity: 10.0
Depth of charge: 5.0 angstrom
e^2/(4 pi eps0): 14.3996 eV angstrom
Dielectric contrast beta: 0.8182
Energy rise W, formula: 0.0589 eV = 58.9 meV
Energy rise, Poisson solution: 0.0589 eV
Energy rise, field-energy integral: 0.0589 eV
Reaction potential at charge: 0.1178 V
Total bound surface charge: +0.0818 e
Inward force per charge: 1.178 MV/cm
Thermal energy at 300 K: 0.0259 eV
Depth where W = kT at 300 K: 11.39 angstrom
Thermal energy at 573 K: 0.0494 eV
exp(-W/kT) at 573 K: 0.303
Neglected effects:
High-frequency permittivity: 3.6
W with unrelaxed ions: 0.1130 eV
W at depth 4 angstrom: 0.0736 eV
W at depth 6 angstrom: 0.0491 eV
Graded surface width: 2.0 angstrom
W with graded surface: 0.0585 eV
Film thickness: 20 nm
Substrate permittivity: 3.9
Substrate contrast beta2: 0.4388
W in film on substrate: 0.0622 eV
Change due to finite film: +3.24 meV
Carrier density: 1.0e+17 cm^-3
Effective mass ratio: 0.3
Carrier density / band density of states: 0.0243
Debye length: 11.95 nm
W with uniform carrier gas: 0.0546 eV
Change due to uniform carrier gas: -4.28 meV
Largest tangential surface field: 4.03 MV/cm
Normal surface field in oxide above charge: 1.05 MV/cm
verified
```
